# The hydrogen 1s density peaks at the nucleus, not at one bohr: a program that tests the result

```python
# Result under test: in the hydrogen 1s state the probability per volume,
#   rho(r) = exp(-2r)/pi, is largest at the nucleus, while the probability
#   per radius, P(r) = 4 pi r^2 rho(r), is largest at r = 1 bohr.
# Mode, median, mean and 90 percent radii of P: 1, 1.337, 1.5, 2.661 bohr.
# F(R) is the probability of finding the electron within distance R.
# Lengths are in bohr; the nucleus is a fixed point unless a reduced mass
# mu (in electron masses) is given; Z is the nuclear charge number.
import numpy as np
from scipy import constants
from scipy.integrate import quad, dblquad, cumulative_trapezoid
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq


def rho(r):
    return np.exp(-2 * r) / np.pi


def P(r):
    return 4 * r**2 * np.exp(-2 * r)


def F(R):
    return 1 - np.exp(-2 * R) * (1 + 2 * R + 2 * R**2)


def numerical_ground_state(Z, mu, step=0.005, r_max=20.0):
    """Lowest s state from the radial equation, without the known orbital."""
    r = step * np.arange(1, int(round(r_max / step)))
    diagonal = 1 / (mu * step**2) - Z / r
    off_diagonal = np.full(len(r) - 1, -1 / (2 * mu * step**2))
    energy, vector = eigh_tridiagonal(diagonal, off_diagonal,
                                      select="i", select_range=(0, 0))
    per_radius = vector[:, 0]**2 / step
    per_volume = per_radius / (4 * np.pi * r**2)
    r_full = np.concatenate(([0.0], r))
    enclosed = cumulative_trapezoid(np.concatenate(([0.0], per_radius)),
                                    r_full, initial=0)
    k = np.argmax(per_radius)
    left, top, right = per_radius[k - 1:k + 2]
    mode = r[k] + step * (left - right) / (2 * (left - 2 * top + right))
    radii = np.array([mode, np.interp(0.5, enclosed, r_full),
                      np.sum(r * per_radius) * step,
                      np.interp(0.9, enclosed, r_full)])
    density_at_nucleus = 2 * per_volume[0] - per_volume[1]
    return energy[0], radii, density_at_nucleus, r_full, enclosed, per_volume


# Radii from the closed formulas
median = brentq(lambda R: F(R) - 0.5, 0.1, 10, xtol=1e-13)
r90 = brentq(lambda R: F(R) - 0.9, 0.1, 10, xtol=1e-13)
formula_radii = np.array([1.0, median, 1.5, r90])
assert np.allclose(formula_radii, [1, 1.337, 1.5, 2.661], atol=5e-4)

# Numerical solution of the radial equation against the formulas
energy, radii, rho0, r_grid, enclosed, density = numerical_ground_state(1, 1)
assert abs(energy + 0.5) < 1e-4
assert np.allclose(radii, formula_radii, atol=1e-4)
assert abs(rho0 * np.pi - 1) < 1e-3
inner = r_grid[1:] < 8
assert np.all(np.diff(density[inner]) < 0)
assert np.allclose(density[inner], rho(r_grid[1:][inner]), rtol=1e-3)

# The mode moves when the same probability is counted per other variables
per_log = np.gradient(enclosed[1:], np.log(r_grid[1:]))
log_mode = r_grid[1:][np.argmax(per_log)]
assert abs(log_mode - 1.5) < 0.01
edges = np.arange(0, 6.05, 0.1)
shell_average = (np.diff(np.interp(edges, r_grid, enclosed))
                 / np.diff(4 * np.pi * edges**3 / 3))
assert np.all(np.diff(shell_average) < 0)

# Scaling of lengths with Z * mu, on a case where both differ from one
Z_test, mu_test = 2, 0.75
scale = Z_test * mu_test
_, scaled_radii, scaled_rho0, _, _, _ = numerical_ground_state(Z_test, mu_test)
assert np.allclose(scaled_radii, formula_radii / scale, atol=1e-4)
assert abs(scaled_rho0 * np.pi / scale**3 - 1) < 1e-3

# Enclosed probability: radial quadrature and a sum over Cartesian cubes
for R in (0.3, 1.0, 2.5, 6.0):
    integral = quad(lambda r: 4 * np.pi * r**2 * rho(r), 0, R)[0]
    assert abs(integral - F(R)) < 1e-9
cube = 0.025
axis = cube * (np.arange(108) + 0.5)
distance = np.sqrt(axis[:, None, None]**2 + axis[None, :, None]**2
                   + axis[None, None, :]**2)
cube_probability = 8 * cube**3 * rho(distance)
cube_sums = [cube_probability[distance < R].sum() for R in formula_radii]
# The tolerance covers the jagged surface of a ball built from cubes
assert np.allclose(cube_sums, F(formula_radii), atol=5e-4)


def ball_probability(radius, centre):
    """Probability in a ball whose centre is at the given distance."""
    return dblquad(
        lambda c, s: 2 * np.pi * s**2
        * rho(np.sqrt(centre**2 + s**2 + 2 * centre * s * c)),
        0, radius, -1, 1, epsabs=0, epsrel=1e-9)[0]


# Equal volumes: the ratio tends to exp(2) as the balls shrink
ball_near, ball_far = ball_probability(0.1, 0), ball_probability(0.1, 1)
small_ratio = ball_probability(0.001, 0) / ball_probability(0.001, 1)
assert abs(ball_near - F(0.1)) < 1e-9
assert ball_near > ball_far
assert abs(small_ratio / np.exp(2) - 1) < 0.005

# Printed numbers
pm = constants.physical_constants["Bohr radius"][0] * 1e12
names = ("mode", "median", "mean", "90 percent")
print(f"bohr radius: {pm:.4f} pm")
for name, value, grid_value, cubes in zip(names, formula_radii, radii,
                                          cube_sums):
    print(f"{name} radius: {value:.5f} bohr = {value * pm:.2f} pm")
    print(f"  from numerical state: {grid_value:.5f} bohr")
    print(f"  enclosed: {F(value):.4f}, by cubes: {cubes:.4f}")
for R in (1.3365, 1.3375, 2.6605, 2.6615):
    print(f"F({R} bohr) = {F(R):.5f}")
print(f"numerical ground energy: {energy:.5f} hartree")
print(f"numerical density at nucleus: {rho0:.4f} bohr^-3")
print(f"rho(0)/rho(1 bohr) = {rho(0) / rho(1):.3f}")
print("r (bohr), rho (bohr^-3), P (bohr^-1):")
for r in (0.0, 0.1, 0.5, 1.0, 1.5, 2.0, 3.0):
    print(f"  {r:.1f}  {rho(r):.5f}  {P(r):.5f}")
shells = []
for a, b in ((0.0, 0.1), (0.95, 1.05)):
    volume = 4 * np.pi * (b**3 - a**3) / 3
    probability = F(b) - F(a)
    shells.append((volume, probability, probability / volume))
    print(f"shell {a:.2f} to {b:.2f} bohr: volume {volume:.5f} bohr^3")
    print(f"  probability {probability:.6f}")
    print(f"  average density {probability / volume:.5f} bohr^-3")
assert shells[1][1] > shells[0][1] and shells[1][2] < shells[0][2]
print(f"outer/inner shell volume: {shells[1][0] / shells[0][0]:.1f}")
print(f"outer/inner shell probability: {shells[1][1] / shells[0][1]:.1f}")
print(f"inner/outer average density: {shells[0][2] / shells[1][2]:.2f}")
print(f"ball of radius 0.1 bohr at nucleus: {ball_near:.6f}")
print(f"same ball centred at 1 bohr: {ball_far:.6f}")
print(f"ratio of the two balls: {ball_near / ball_far:.2f}")
print(f"ratio for radius 0.001 bohr: {small_ratio:.3f}")
print(f"numerical mode per unit ln r: {log_mode:.3f} bohr")
print(f"scaling test Z = {Z_test}, mu = {mu_test} electron masses, radii:")
print("  " + ", ".join(f"{x:.4f}" for x in scaled_radii) + " bohr")
mass_factor = 1 + constants.m_e / constants.m_p
print(f"moving-proton length factor: {mass_factor:.6f}")
print("radii with moving proton: "
      + ", ".join(f"{x * mass_factor:.4f}" for x in formula_radii) + " bohr")
print("OK")
```

Printed output:

```
bohr radius: 52.9177 pm
mode radius: 1.00000 bohr = 52.92 pm
  from numerical state: 1.00001 bohr
  enclosed: 0.3233, by cubes: 0.3233
median radius: 1.33703 bohr = 70.75 pm
  from numerical state: 1.33704 bohr
  enclosed: 0.5000, by cubes: 0.4998
mean radius: 1.50000 bohr = 79.38 pm
  from numerical state: 1.50001 bohr
  enclosed: 0.5768, by cubes: 0.5769
90 percent radius: 2.66116 bohr = 140.82 pm
  from numerical state: 2.66118 bohr
  enclosed: 0.9000, by cubes: 0.9000
F(1.3365 bohr) = 0.49974
F(1.3375 bohr) = 0.50023
F(2.6605 bohr) = 0.89991
F(2.6615 bohr) = 0.90005
numerical ground energy: -0.50000 hartree
numerical density at nucleus: 0.3183 bohr^-3
rho(0)/rho(1 bohr) = 7.389
r (bohr), rho (bohr^-3), P (bohr^-1):
  0.0  0.31831  0.00000
  0.1  0.26061  0.03275
  0.5  0.11710  0.36788
  1.0  0.04308  0.54134
  1.5  0.01585  0.44808
  2.0  0.00583  0.29305
  3.0  0.00079  0.08924
shell 0.00 to 0.10 bohr: volume 0.00419 bohr^3
  probability 0.001148
  average density 0.27418 bohr^-3
shell 0.95 to 1.05 bohr: volume 1.25768 bohr^3
  probability 0.054089
  average density 0.04301 bohr^-3
outer/inner shell volume: 300.3
outer/inner shell probability: 47.1
inner/outer average density: 6.38
ball of radius 0.1 bohr at nucleus: 0.001148
same ball centred at 1 bohr: 0.000180
ratio of the two balls: 6.36
ratio for radius 0.001 bohr: 7.378
numerical mode per unit ln r: 1.500 bohr
scaling test Z = 2, mu = 0.75 electron masses, radii:
  0.6667, 0.8914, 1.0000, 1.7741 bohr
moving-proton length factor: 1.000545
radii with moving proton: 1.0005, 1.3378, 1.5008, 2.6626 bohr
OK
```
